# Can ferrous ion make hydroxyl radicals from hydrogen peroxide?

## Question

I am trying to understand the redox chemistry of an acidic tungsten polishing slurry that contains hydrogen peroxide and dissolved iron. I have two standard reduction potentials:

$$
\mathrm{H_2O_2+2H^++2e^-\to 2H_2O},\qquad E_2^\circ=1.76\ \mathrm V,
$$

$$
\mathrm{{}^\bullet OH+H^++e^-\to H_2O},\qquad E_{\mathrm{OH}}^\circ=2.73\ \mathrm V.
$$

I need the potential for adding just one electron to peroxide, which should leave a hydroxyl radical. Subtracting the second reaction from the first gives the right chemical equation, but subtracting the potentials gives $1.76-2.73=-0.97$ V. With $\mathrm{Fe^{3+}/Fe^{2+}}$ near 0.77 V, ferrous ion could then never make the radical, yet that is what the Fenton reaction is supposed to do.

What is the correct one-electron potential, and does it show that ferrous ion can drive the reaction? My example has pH 2.3, 2 wt% peroxide and 0.5 mM dissolved iron, of which 1% is ferrous at the moment considered.

## Answer

Your chemical subtraction is right. The trouble is that the two potentials belong to different numbers of electrons. Once that is repaired, the standard potentials turn out to be nearly balanced, so the concentrations have to decide the second part of your question.

### The one-electron potential

All potentials here are reduction potentials against the standard hydrogen electrode at 298.15 K. Solutes have a standard state of 1 M, and the activity of water is taken as one.

Reverse the radical reduction and add it to the two-electron reaction:

$$
\begin{aligned}
\mathrm{H_2O_2+2H^++2e^-}&\to\mathrm{2H_2O},\\
\mathrm{H_2O}&\to\mathrm{{}^\bullet OH+H^++e^-}.
\end{aligned}
$$

One water, one proton and one electron cancel, leaving

$$
\mathrm{H_2O_2+H^++e^-\to{}^\bullet OH+H_2O}. \tag{1}
$$

Each side has three hydrogen atoms, two oxygen atoms and zero charge.

What adds along with the reactions is the Gibbs energy. A potential is a Gibbs energy per unit charge, so for $n$ electrons

$$
\Delta G^\circ=-nFE^\circ,
$$

where $F$ is the Faraday constant. The two-electron reaction contributes $-2FE_2^\circ$. The radical reduction would contribute $-FE_{\mathrm{OH}}^\circ$, but it runs backwards here, so its sign changes. Calling the potential of reaction (1) $E_1^\circ$,

$$
-FE_1^\circ=-2FE_2^\circ+FE_{\mathrm{OH}}^\circ .
$$

Dividing by $-F$ gives

$$
E_1^\circ=2E_2^\circ-E_{\mathrm{OH}}^\circ
=2(1.76)-2.73=0.79\ \mathrm V. \tag{2}
$$

Your subtraction left out the factor 2. Equation (2) can also be read as $E_2^\circ=(E_1^\circ+E_{\mathrm{OH}}^\circ)/2$: the two-electron potential is the average of the two successive one-electron potentials. The first electron is taken up at 0.79 V and the second at 2.73 V. The large value of 1.76 V therefore says little about how readily peroxide accepts its first electron.

### The comparison with iron at standard state

Ferrous ion supplies the electron by the reverse of

$$
\mathrm{Fe^{3+}+e^-\to Fe^{2+}},\qquad E_{\mathrm{Fe}}^\circ\approx0.77\ \mathrm V.
$$

Adding that reversed reaction to (1) gives the acidic Fenton reaction:

$$
\mathrm{Fe^{2+}+H_2O_2+H^+\to Fe^{3+}+{}^\bullet OH+H_2O}. \tag{3}
$$

Both half-reactions now involve one electron, so their potentials may be subtracted directly:

$$
E_{\mathrm{cell}}^\circ=E_1^\circ-E_{\mathrm{Fe}}^\circ
=0.79-0.77=0.02\ \mathrm V.
$$

Equivalently, $\Delta G^\circ=-FE_{\mathrm{cell}}^\circ=-1.93$ kJ/mol. At equilibrium $\Delta G^\circ=-RT\ln K$, hence

$$
K=\exp\!\left(\frac{FE_{\mathrm{cell}}^\circ}{RT}\right)
=\exp\!\left(\frac{0.020}{0.02569}\right)=2.18 .
$$

To see how weak this preference is, imagine an ideal solution held at pH 0, starting with 1 M each of ferrous ion and peroxide and no products. Suppose also that the radicals survive until equilibrium. If a fraction $x$ reacts,

$$
K=\frac{x^2}{(1-x)^2}.
$$

Both $x$ and $1-x$ are positive, so the positive square root applies: $\sqrt K=x/(1-x)$. Multiplying out gives $\sqrt K=x(1+\sqrt K)$, and

$$
x=\frac{\sqrt K}{1+\sqrt K}=0.596 .
$$

The reaction would stop a little past halfway.

Even the sign is not secure. If each of the three input potentials may be wrong by 10 mV, the largest combined error is $2(10)+10+10=40$ mV, because $E_2^\circ$ enters twice. The standard cell potential then lies between $-0.020$ and $+0.060$ V. The standard values alone do not settle whether ferrous ion can drive the reaction.

### What concentration does

For an ideal solution each solute has chemical potential $\mu_i=\mu_i^\circ+RT\ln a_i$, with $a_i$ its concentration divided by 1 M. Adding these for the products of (3) and subtracting those for the reactants gives

$$
\Delta G=\Delta G^\circ+RT\ln
\frac{[\mathrm{Fe^{3+}}][{}^\bullet\mathrm{OH}]}
{[\mathrm{Fe^{2+}}][\mathrm{H_2O_2}][\mathrm{H^+}]} .
$$

Brackets inside logarithms mean concentrations relative to 1 M. Define the driving force by $\Delta G=-FE$. Dividing by $-F$ changes the sign of the logarithm, which inverts its argument:

$$
E=E_{\mathrm{cell}}^\circ+\frac{RT}{F}\ln
\frac{[\mathrm{Fe^{2+}}][\mathrm{H_2O_2}][\mathrm{H^+}]}
{[\mathrm{Fe^{3+}}][{}^\bullet\mathrm{OH}]}. \tag{4}
$$

Positive $E$ means that reaction (3) runs forward.

Take acidity first. Since $\ln[\mathrm{H^+}]=-(\ln10)\,\mathrm{pH}$, each pH unit costs $(RT/F)\ln10=0.05916$ V. The same shift applies to half-reaction (1), which consumes one proton per electron. At pH 7, with peroxide and radical still at unit activity, its potential is $0.79-7(0.05916)=0.376$ V.

If every activity in (4) except that of $\mathrm{H^+}$ is one, the driving force vanishes at pH $0.020/0.05916=0.34$. By that measure your slurry at pH 2.3 is on the wrong side. But unit activity would mean about 1 M of hydroxyl radical, which is far from the real situation.

### How much ferric ion is free?

The symbol $[\mathrm{Fe^{3+}}]$ in (4) means the free aqua ion, not all dissolved Fe(III). Part of the iron is hydrolysed:

$$
\mathrm{Fe^{3+}+H_2O\rightleftharpoons FeOH^{2+}+H^+},
\qquad \beta_1=10^{-2.2},
$$

$$
\mathrm{Fe^{3+}+2H_2O\rightleftharpoons Fe(OH)_2^++2H^+},
\qquad \beta_2=10^{-5.7}.
$$

These constants are rough typical values. The equilibrium conditions give $[\mathrm{FeOH^{2+}}]=\beta_1[\mathrm{Fe^{3+}}]/[\mathrm{H^+}]$ and $[\mathrm{Fe(OH)_2^+}]=\beta_2[\mathrm{Fe^{3+}}]/[\mathrm{H^+}]^2$. Adding the three species and dividing the free ion by the total gives its fraction:

$$
f=\frac{1}{1+\beta_1/[\mathrm{H^+}]+\beta_2/[\mathrm{H^+}]^2}. \tag{5}
$$

At pH 2.3,

$$
f=\frac{1}{1+10^{0.1}+10^{-1.1}}=0.428 .
$$

The ferrous concentration is 1% of $5.00\times10^{-4}$ M, or $5.00\times10^{-6}$ M. That leaves $4.95\times10^{-4}$ M of Fe(III), of which $0.428\times4.95\times10^{-4}=2.12\times10^{-4}$ M is free.

Binding Fe(III) helps the reaction at fixed pH because it lowers the concentration of a product. In terms of total Fe(III), the iron potential becomes $0.77+(0.02569)\ln0.428=0.748$ V. Use either this lowered potential with total Fe(III), or 0.77 V with free $\mathrm{Fe^{3+}}$; doing both would count hydrolysis twice. I use the second choice.

It does not matter which hydrolysis species the new Fe(III) becomes. At hydrolysis equilibrium, converting one into another costs no Gibbs energy, so all three routes have the same driving force.

### How much radical is present?

The radical is made by reaction (3) and consumed mainly by peroxide. I also include its much smaller loss to ferrous ion, to see how the ferrous concentration enters. I assume that each Fenton event gives one free radical, and I take these rough rate constants:

- formation: $k_{\mathrm F}=60\ \mathrm{M^{-1}s^{-1}}$;
- loss to peroxide: $k_{\mathrm P}=3.0\times10^7\ \mathrm{M^{-1}s^{-1}}$;
- loss to ferrous ion: $k_{\mathrm{II}}=3.0\times10^8\ \mathrm{M^{-1}s^{-1}}$.

Then

$$
\frac{d[{}^\bullet\mathrm{OH}]}{dt}
=k_{\mathrm F}[\mathrm{Fe^{2+}}][\mathrm{H_2O_2}]
-\left(k_{\mathrm P}[\mathrm{H_2O_2}]+k_{\mathrm{II}}[\mathrm{Fe^{2+}}]\right)[{}^\bullet\mathrm{OH}].
$$

Setting the derivative to zero gives the steady concentration

$$
[{}^\bullet\mathrm{OH}]_{\mathrm s}=
\frac{k_{\mathrm F}[\mathrm{Fe^{2+}}][\mathrm{H_2O_2}]}
{k_{\mathrm P}[\mathrm{H_2O_2}]+k_{\mathrm{II}}[\mathrm{Fe^{2+}}]}. \tag{6}
$$

Two weight percent peroxide, at a rough solution density of 1000 g/L, is 0.588 M. Therefore

$$
[{}^\bullet\mathrm{OH}]_{\mathrm s}
=\frac{60(5.00\times10^{-6})(0.588)}
{(3.0\times10^7)(0.588)+(3.0\times10^8)(5.00\times10^{-6})}\ \mathrm M
=1.0\times10^{-11}\ \mathrm M .
$$

The steady state is justified by the time scales. The radical lifetime, the inverse of the denominator in (6), is 57 ns, whereas ferrous ion lasts about 28 ms. The radical concentration thus adjusts long before the ferrous concentration changes much.

### The driving force in your slurry

Splitting the logarithm in (4) shows what each part contributes:

- standard cell potential: $+0.020$ V;
- acidity, $0.02569\ln(5.012\times10^{-3})$: $-0.136$ V;
- peroxide, $0.02569\ln0.588$: $-0.014$ V;
- iron ratio, $0.02569\ln[(5.00\times10^{-6})/(2.117\times10^{-4})]$: $-0.096$ V;
- radical dilution, $-0.02569\ln(1.0\times10^{-11})$: $+0.651$ V.

The first four add to $-0.226$ V. The radical term reverses the sign:

$$
E=-0.226+0.651=0.425\ \mathrm V,
\qquad \Delta G=-41.0\ \mathrm{kJ/mol}.
$$

So yes, ferrous ion can drive radical formation in this model slurry, because the radical is extremely dilute.

This may look circular, since I used a formation rate to show that formation is allowed. The threshold removes the difficulty. Setting $E=0$ in (4) and solving for the radical concentration gives

$$
[{}^\bullet\mathrm{OH}]_{\max}
=K\frac{[\mathrm{Fe^{2+}}][\mathrm{H_2O_2}][\mathrm{H^+}]}{[\mathrm{Fe^{3+}}]}
=1.5\times10^{-4}\ \mathrm M,
$$

with the other concentrations held fixed. A solution that starts without radicals is below this threshold, so the reaction begins in the forward direction. With the other concentrations fixed, the radical would have to reach $1.5\times10^{-4}$ M to stop the reaction, and its steady concentration is about $1.5\times10^7$ times lower. A smaller $k_{\mathrm F}$ would lower the radical concentration further. The threshold is not a predicted yield: it is about 30 times the amount of ferrous ion present. Even without scavenging, therefore, most of the ferrous ion would react before equilibrium was reached. Scavenging increases the driving force, but it is not needed to make the reaction go forward.

### Does more ferrous ion push harder?

Ferrous ion appears in the numerator of (4), but it also produces the radical in the denominator. Substituting (6) into (4) cancels the product $[\mathrm{Fe^{2+}}][\mathrm{H_2O_2}]$:

$$
E=E_{\mathrm{cell}}^\circ+\frac{RT}{F}\ln
\frac{[\mathrm{H^+}]\left(k_{\mathrm P}[\mathrm{H_2O_2}]+k_{\mathrm{II}}[\mathrm{Fe^{2+}}]\right)}
{k_{\mathrm F}[\mathrm{Fe^{3+}}]}. \tag{7}
$$

In your slurry the peroxide loss term is $1.8\times10^7\ \mathrm{s^{-1}}$ and the ferrous term only $1.5\times10^3\ \mathrm{s^{-1}}$. The driving force is therefore almost independent of ferrous concentration as long as only a small part of the iron is ferrous. At fixed total iron, a large ferrous share would leave less $\mathrm{Fe^{3+}}$ and so raise $E$. Reducing the ferrous concentration of your slurry a hundredfold, at fixed total iron, pH and peroxide, still gives 0.425 V. The rate of radical production, $k_{\mathrm F}[\mathrm{Fe^{2+}}][\mathrm{H_2O_2}]$, does fall a hundredfold. Driving force and rate answer different questions.

Equation (7) also shows why acidity matters less here than the standard potentials suggest. At fixed total Fe(III), equation (5) makes $[\mathrm{H^+}]/[\mathrm{Fe^{3+}}]$ proportional to

$$
\frac{[\mathrm{H^+}]}{f}=[\mathrm{H^+}]+\beta_1+\frac{\beta_2}{[\mathrm{H^+}]} .
$$

Raising the pH lowers the first term but raises the last. The derivative with respect to $[\mathrm{H^+}]$, $1-\beta_2/[\mathrm{H^+}]^2$, vanishes at $[\mathrm{H^+}]=\sqrt{\beta_2}$, or pH $5.7/2=2.85$. That is a shallow minimum of the driving force, if the rate constants stay fixed and no iron precipitates. Precipitation limits this argument. Depending on the solubility product taken for amorphous ferric hydroxide, saturation at this iron level is reached between about pH 2.3 and 3.1, and the solution is supersaturated with respect to crystalline goethite even at pH 2.3. The dissolved Fe(III) of the example may thus be only metastable, and the argument holds only as long as it stays in solution.

### How far this carries over to a real slurry

Acidic tungsten slurries can contain peroxide and ferric nitrate, and your pH and concentrations are in that general regime. The 1% ferrous fraction is a chosen snapshot. With a lifetime of 28 ms, the ferrous ion would soon be gone if nothing regenerated it. Some regeneration can occur in the solution itself: the radical's reaction with peroxide makes $\mathrm{HO_2^\bullet}$, which, mainly through its conjugate base superoxide, can reduce Fe(III) back to Fe(II). Reduction at the tungsten surface may add to this. The 28 ms is therefore the time for a ferrous ion to be oxidised, not necessarily the time for the ferrous concentration to vanish. Real slurries also contain additives and abrasive particles. Extra radical scavengers lower $[{}^\bullet\mathrm{OH}]$ and raise $E$. With pH, free peroxide, radical concentration and the total amounts of Fe(II) and Fe(III) held fixed, a ligand raises $E$ if it reduces the free $\mathrm{Fe^{3+}}$ concentration by a larger factor than the free $\mathrm{Fe^{2+}}$ concentration, and lowers it if the reverse holds. Because hydrolysis already competes for Fe(III), a slightly stronger binding to Fe(III) is not enough to raise $E$. Ligands may also change the rate constants, and with them the radical concentration.

The estimated sizes of several omitted effects are:

- ionic activity coefficients, at an ionic strength of 0.0071 M: 11 mV if the free-ion concentrations are held fixed, and about 6 mV once the hydrolysis equilibria are allowed to shift as well;
- a ferric peroxo complex: 4 mV;
- polishing at 323.15 K, through the factor $T$ in the logarithmic terms alone: 34 mV (the hydrolysis and rate constants are kept at their 298 K values; their own temperature dependence can shift $E$ by a further 20 to 30 mV each, in opposite directions);
- the change of $E_{\mathrm{cell}}^\circ$ over the same 25 K, for an assumed reaction entropy of magnitude 150 J/(mol K): 39 mV;
- a tenfold error in radical concentration: 59 mV;
- 10 mV errors in all three input potentials: 40 mV.

Even if all of them acted against the reaction, their sum, about 0.2 V, would be less than the roughly 0.4 V available. This is an estimate for the listed effects, not a bound on everything a commercial slurry might contain.

Finally, a positive $E$ permits the reaction but does not establish its mechanism. Iron and peroxide might also form a high-valent iron-oxo (ferryl) species, and potentials alone cannot tell how the product is divided between that species and free radicals. If only some events release a radical, its steady concentration is lower than I assumed, and the driving force for making it is higher. The full set of values is in the numerical output below.

## Calculated quantities

```
Two-electron peroxide potential: 1.76 V
Hydroxyl radical potential: 2.73 V
Iron potential (input): 0.77 V
One-electron peroxide potential: 0.79 V
Wrong direct subtraction: -0.97 V
One-electron potential at pH 7: 0.376 V
Temperature: 298.15 K; RT/F: 0.02569 V
Shift per pH unit: 0.05916 V
Standard Fenton cell potential: 0.020 V
Standard Gibbs energy: -1.93 kJ/mol
Equilibrium constant: 2.18 (dimensionless)
Extent from 1 M reactants, pH 0: 0.596 (fraction)
Assumed error of each input: 10 mV
Lowest standard cell potential: -0.020 V
Highest standard cell potential: 0.060 V
Balance pH, other activities one: 0.34
Slurry pH: 2.3; H+: 5.012e-03 M
Peroxide content: 2.0 wt%
Peroxide concentration: 0.588 M
Total dissolved iron: 5.00e-04 M
Ferrous concentration: 5.00e-06 M
Total ferric concentration: 4.950e-04 M
Log10 beta1, beta2: -2.2, -5.7
Free Fe3+ fraction of Fe(III): 0.428
Free Fe3+ concentration: 2.117e-04 M
Formal iron potential in slurry: 0.748 V
Fenton rate constant: 60 1/(M s)
Radical + peroxide constant: 3.0e+07 1/(M s)
Radical + ferrous constant: 3.0e+08 1/(M s)
Steady radical concentration: 9.999e-12 M
Radical lifetime: 56.7 ns
Ferrous lifetime: 28.3 ms
Acidity term: -0.136 V
Peroxide term: -0.014 V
Iron ratio term: -0.096 V
Radical dilution term: 0.651 V
Sum without radical dilution: -0.226 V
Fenton driving force in slurry: 0.425 V
Reaction Gibbs energy: -41.0 kJ/mol
Largest supported radical level: 1.52e-04 M
Supported/steady radical: 1.52e+07 (ratio)
Force at 100x less ferrous: 0.425 V
Ionic strength: 0.0071 M
Activity coefficient shift: 11.4 mV
Ferric peroxo complex shift: 3.6 mV
Polishing temperature: 323.15 K
Thermal shift of log terms: 33.9 mV
Assumed entropy size: 150 J/(mol K)
Entropy shift size: 38.9 mV
Tenfold radical error: 59.2 mV
Input potential error: 40.0 mV
Sum of neglected sizes: 187 mV
```
